# Climbing-Image Nudged Elastic Band for an Ion on a Curved Potential: a numerical check

```python
"""Climbing-image nudged elastic band on a curved two-dimensional potential.

Result under test: for
    V(x,y) = U(x) + (K/2)*(y - f(x))**2,
    U'(x) = g*(x**2 - a**2)*(x - s),   f(x) = c*(1 - x**2/a**2),
the exact barrier from the minimum x=-a is g*(a+s)**3*(3a-s)/12.
A climbing image finds it in the bands run here (7, 14 and 28 segments at
spring 5 eV/angstrom^2, 7 segments at spring 1 eV/angstrom^2), while
an unprojected band errs by a sliding term (negative) plus a corner-cutting
term (positive).
Symbols: a half hop length, s saddle position, c height of the valley bend,
K valley stiffness, g quartic strength. Energies in eV, lengths in angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.ndimage import label

a, s, c = 1.3, 0.1, 0.8
g, K = 0.8, 6.0
temperature = 400.0
mass_u = 15.999
charge = 2.0
field_MV_cm = 1.0
permittivity = 20.0
kT = const.k * temperature / const.e


def U(x):
    return g * (x**4 / 4 - s * x**3 / 3 - a**2 * x**2 / 2 + a**2 * s * x)


def floor(x):
    return c * (1 - x**2 / a**2)


U_start = U(-a)


def energy(R):
    x, y = R[..., 0], R[..., 1]
    return U(x) - U_start + 0.5 * K * (y - floor(x))**2


def gradient(R):
    x, y = R[..., 0], R[..., 1]
    stretch = K * (y - floor(x))
    gx = g * (x**2 - a**2) * (x - s) + stretch * 2 * c * x / a**2
    return np.stack([gx, stretch], axis=-1)


def hessian(point, h=1e-4):
    cols = [(gradient(point + h * e) - gradient(point - h * e)) / (2 * h)
            for e in np.eye(2)]
    H = np.array(cols)
    return 0.5 * (H + H.T)


def tangents(V, fwd, bwd):
    """Upwind tangents, energy-weighted at local extrema of the band."""
    df, db = V[2:] - V[1:-1], V[1:-1] - V[:-2]
    big = np.maximum(abs(df), abs(db))
    small = np.minimum(abs(df), abs(db))
    higher = V[2:] > V[:-2]
    rising, falling = (df > 0) & (db > 0), (df < 0) & (db < 0)
    wf = np.where(rising, 1.0, np.where(falling, 0.0,
                  np.where(higher, big, small)))
    wb = np.where(rising, 0.0, np.where(falling, 1.0,
                  np.where(higher, small, big)))
    t = wf[:, None] * fwd + wb[:, None] * bwd
    return t / np.sqrt((t**2).sum(1))[:, None]


def relax_band(segments, spring, projected=True, climb=False):
    """Relax a straight initial band; return images, steps, climber index."""
    R = np.column_stack([np.linspace(-a, a, segments + 1),
                         np.zeros(segments + 1)])
    step = 1.0 / (20.0 + 4.0 * spring)
    climber, delay = None, 300
    for iteration in range(1, 100001):
        F = -gradient(R[1:-1])
        fwd, bwd = R[2:] - R[1:-1], R[1:-1] - R[:-2]
        if projected:
            V = energy(R)
            t = tangents(V, fwd, bwd)
            along = (F * t).sum(1)
            pull = spring * (np.sqrt((fwd**2).sum(1))
                             - np.sqrt((bwd**2).sum(1)))
            total = F + (pull - along)[:, None] * t
            if climb and iteration > delay:
                if climber is None:
                    climber = int(np.argmax(V[1:-1]))
                total[climber] = F[climber] - 2 * along[climber] * t[climber]
        else:
            total = F + spring * (fwd - bwd)
        ready = (not climb) or climber is not None
        if ready and abs(total).max() < 1e-8:
            return R, iteration, (None if climber is None else climber + 1)
        R[1:-1] += step * total
    raise AssertionError("band did not converge")


def polyline_max(R):
    w = np.linspace(0, 1, 1001)[:, None, None]
    return energy((1 - w) * R[:-1] + w * R[1:]).max()


def reflected_flow(point, vectors, degrees, duration, step=1e-3):
    """Follow two tiny displacements; return them in units of the start."""
    th, size = np.radians(degrees), 1e-6
    t = np.cos(th) * vectors[:, 0] + np.sin(th) * vectors[:, 1]
    r = point + size * np.eye(2)
    for _ in range(int(round(duration / step))):
        F = -gradient(r)
        r = r + step * (F - 2 * (F @ t)[:, None] * t)
    return (r - point) / size


# Exact landscape and its checks
E_exact = g * (a + s)**3 * (3 * a - s) / 12
E_reverse = g * (a - s)**3 * (3 * a + s) / 12
start, end = np.array([-a, 0.0]), np.array([a, 0.0])
saddle = np.array([s, floor(s)])
probe, h = np.array([-0.63, 0.21]), 1e-5
numeric = [(energy(probe + h * e) - energy(probe - h * e)) / (2 * h)
           for e in np.eye(2)]
assert np.allclose(numeric, gradient(probe), atol=1e-7)
assert abs(energy(saddle) - energy(end) - E_reverse) < 1e-12
curvatures = {-a: 2*g*a*(a + s), s: g*(s**2 - a**2), a: 2*g*a*(a - s)}
for point in (start, saddle, end):
    assert np.abs(gradient(point)).max() < 1e-12
    assert abs(np.linalg.det(hessian(point))
               - K * curvatures[point[0]]) < 1e-4
H_min, H_sad = hessian(start), hessian(saddle)
lam_min, modes_min = np.linalg.eigh(H_min)
lam_sad, modes = np.linalg.eigh(H_sad)
assert lam_min[0] > 0 and lam_sad[0] < 0 < lam_sad[1]

# Flooding: the two wells join only when the level passes the barrier
gx, gy = np.arange(-2.0, 2.0, 0.01), np.arange(-1.5, 1.8, 0.01)
grid_V = energy(np.stack(np.meshgrid(gx, gy, indexing="ij"), axis=-1))
ix0, ix1 = np.argmin(abs(gx + a)), np.argmin(abs(gx - a))
iy = np.argmin(abs(gy))
for shift, joined in ((-0.005, False), (0.005, True)):
    lakes, _ = label(grid_V < E_exact + shift)
    assert lakes[ix0, iy] > 0 and lakes[ix1, iy] > 0
    assert (lakes[ix0, iy] == lakes[ix1, iy]) == joined

# Minimum-energy path by steepest descent from the saddle
branches = []
for sign in (-1, 1):
    direction = modes[:, 0] * np.sign(modes[0, 0]) * sign
    sol = solve_ivp(lambda t, r: -gradient(r), (0, 20),
                    saddle + 1e-4 * direction, method="LSODA",
                    rtol=1e-9, atol=1e-11, t_eval=np.linspace(0, 20, 20001))
    branches.append(sol.y.T)
assert np.linalg.norm(branches[0][-1] - start) < 1e-3
assert np.linalg.norm(branches[1][-1] - end) < 1e-3
mep = np.vstack([branches[0][::-1], branches[1]])
mep_length = np.sqrt((np.diff(mep, axis=0)**2).sum(1)).sum()
floor_gap = abs(mep[:, 1] - floor(mep[:, 0])).max()
assert floor_gap > 0.01

# Climbing band: refinement and change of spring constant
spring = 5.0
climbing = []
for segments, ks in ((7, 5.0), (14, 5.0), (28, 5.0), (7, 1.0)):
    R, steps, top = relax_band(segments, ks, climb=True)
    barrier = energy(R[top])
    assert abs(barrier - E_exact) < 1e-9
    assert np.linalg.norm(R[top] - saddle) < 1e-6
    assert polyline_max(R) > E_exact - 1e-4
    gap = max(np.sqrt(((mep - r)**2).sum(1)).min() for r in R[1:-1])
    t = tangents(energy(R), R[2:] - R[1:-1], R[1:-1] - R[:-2])[top - 1]
    angle = np.degrees(np.arccos(min(1.0, abs(t @ modes[:, 0]))))
    assert angle < 45
    climbing.append((segments, ks, barrier, steps, gap, angle, R[top]))
assert climbing[0][4] > 1.3 * climbing[1][4]
assert climbing[1][4] > 1.3 * climbing[2][4]

# Projected band without a climber
R_neb, steps_neb, _ = relax_band(7, spring)
E_neb = energy(R_neb).max()
spacing = np.sqrt((np.diff(R_neb, axis=0)**2).sum(1)).mean()
largest_miss = abs(lam_sad[0]) * (spacing / 2)**2 / 2
assert 0 < E_exact - E_neb < 1.3 * largest_miss

# Reflected flow with a fixed tangent on either side of 45 degrees.
# The start is tiny so that even the growing case stays linear.
flow_time = 10.0
flow_rows = []
for degrees in (40, 50):
    moved = reflected_flow(saddle, modes, degrees, flow_time)
    assert np.isfinite(moved).all()
    lengths = np.sqrt((moved**2).sum(1))
    area_rate = np.log(abs(np.linalg.det(moved))) / flow_time
    trace_rate = -(lam_sad[1] - lam_sad[0]) * np.cos(2*np.radians(degrees))
    assert abs(area_rate - trace_rate) < 0.02
    assert lengths.max() < 0.1 if degrees < 45 else lengths.min() > 10
    flow_rows.append((degrees, lengths[0], lengths[1],
                      area_rate, trace_rate))
# A minimum must repel the climbing image
repelled = []
for degrees in (0, 45):
    moved = reflected_flow(start, modes_min, degrees, 2.0)
    repelled.append(np.sqrt((moved**2).sum(1)).max())
    assert np.isfinite(moved).all() and repelled[-1] > 2

# Unprojected band: sliding and corner cutting
plain = []
for ks in (0.1, 1.0, 5.0, 20.0, 100.0):
    R, steps, _ = relax_band(7, ks, projected=False)
    top = 1 + int(np.argmax(energy(R[1:-1])))
    bend_y = R[top + 1, 1] - 2 * R[top, 1] + R[top - 1, 1]
    sliding = U(R[top, 0]) - U(s)
    cutting = ks**2 * bend_y**2 / (2 * K)
    error = energy(R[top]) - E_exact
    assert abs(error - sliding - cutting) < 1e-6
    assert sliding <= 0 and polyline_max(R) > E_exact - 1e-4
    plain.append((ks, energy(R[top]), sliding, cutting, error,
                  np.exp(-error / kT), polyline_max(R)))
assert plain[0][4] < 0 < plain[-1][4]
straight = np.column_stack([np.linspace(-a, a, 8), np.zeros(8)])
R_stiff, _, _ = relax_band(7, 1e4, projected=False)
assert abs(energy(R_stiff).max() - energy(straight).max()) < 0.03
E_straight = polyline_max(straight)

# Harmonic rate and the full classical configuration integral
mass = mass_u * const.atomic_mass
to_SI = const.e / 1e-20
prefactor = np.sqrt(lam_min.prod() / lam_sad[1] * to_SI / mass) / (2*np.pi)
rate = prefactor * np.exp(-E_exact / kT)
xs, ys = np.linspace(-2.3, s, 1001), np.linspace(-2.4, 1.8, 1401)
mesh = np.stack(np.meshgrid(xs, ys, indexing="ij"), axis=-1)
weight = np.exp(-energy(mesh) / kT)
well = trapezoid(trapezoid(weight, ys, axis=1), xs) * 1e-10
rate_full = (np.sqrt(const.k * temperature / (2 * np.pi * mass))
             * trapezoid(weight[-1], ys) / well)
anharmonic = rate_full / rate
assert abs(anharmonic - 1) < 0.05

# Quantum factor: level sums for wells, transmission integral for barrier


def reduced_quantum(lam):
    omega = np.sqrt(abs(lam) * to_SI / mass)
    return const.hbar * omega / (const.k * temperature)


def classical_over_quantum(u):
    return 1 / (u * np.exp(-u * (np.arange(400) + 0.5)).sum())


u_barrier = reduced_quantum(lam_sad[0])
tunnel = quad(lambda w: np.exp(-w) / (1 + np.exp(-2*np.pi*w/u_barrier)),
              -5, 40, points=[0.0], limit=300)[0]
quantum = (tunnel * classical_over_quantum(reduced_quantum(lam_min[0]))
           * classical_over_quantum(reduced_quantum(lam_min[1]))
           / classical_over_quantum(reduced_quantum(lam_sad[1])))
leading = 1 + (const.hbar**2 * (np.trace(H_min) - np.trace(H_sad)) * to_SI
               / (24 * mass * (const.k * temperature)**2))
assert abs(quantum - leading) < 0.02

# Gate field along the hop, macroscopic and with full Lorentz local field
lorentz = (permittivity + 2) / 3
field_rows = []
for name, factor in (("macroscopic", 1.0), ("Lorentz", lorentz)):
    force = charge * field_MV_cm * 0.01 * factor
    roots = np.roots([g, -g * s, -g * a**2, g * a**2 * s - force])
    assert abs(roots.imag).max() < 1e-10
    x_min, x_sad, _ = np.sort(roots.real)
    lowered = E_exact - (U(x_sad) - U(x_min) - force * (x_sad - x_min))
    linear = force * (a + s)
    assert 0 < lowered < linear and lowered > 0.7 * linear
    field_rows.append((name, force, lowered, linear,
                       np.exp(lowered / kT)))

hartree = const.physical_constants["Hartree energy in eV"][0]
print(f"a, s, c = {a}, {s}, {c} angstrom")
print(f"g = {g} eV/angstrom^4, K = {K} eV/angstrom^2")
print(f"T = {temperature:.0f} K, kT = {kT:.5f} eV, mass = {mass_u} u")
print(f"exact saddle x, y = {saddle[0]:.5f}, {saddle[1]:.5f} angstrom")
print(f"exact forward barrier = {E_exact:.6f} eV = "
      f"{E_exact/hartree:.6f} hartree")
print(f"exact reverse barrier = {E_reverse:.6f} eV")
print("Hessian eigenvalues, start = "
      f"{lam_min[0]:.4f}, {lam_min[1]:.4f} eV/angstrom^2")
print("Hessian eigenvalues, saddle = "
      f"{lam_sad[0]:.4f}, {lam_sad[1]:.4f} eV/angstrom^2")
print(f"minimum-energy path length = {mep_length:.4f} angstrom")
print(f"largest y gap, path to valley floor = {floor_gap:.4f} angstrom")
print("Climbing band: segments, spring (eV/angstrom^2), barrier (eV),")
print("  steps, largest image-path gap (angstrom), tangent angle (deg)")
for n, ks, E, steps, gap, angle, _ in climbing:
    print(f"  {n:2d} {ks:4.1f} {E:.9f} {steps:6d} {gap:.5f} {angle:.2f}")
print(f"Projected band, no climber, 7 segments, spring {spring} "
      "eV/angstrom^2:")
print(f"  highest image = {E_neb:.6f} eV, error = {E_neb-E_exact:.6f} eV")
print(f"  mean spacing = {spacing:.4f} angstrom, steps = {steps_neb}")
print(f"  half-spacing miss estimate = {largest_miss:.5f} eV")
print(f"Reflected flow at saddle, time {flow_time:.0f} angstrom^2/eV:")
print("  angle (deg), distance ratios of two starts,")
print("  area growth rate, trace formula (eV/angstrom^2)")
for deg, d1, d2, measured, formula in flow_rows:
    print(f"  {deg} {d1:.3e} {d2:.3e} {measured:+.4f} {formula:+.4f}")
print("Reflected flow at minimum, time 2 angstrom^2/eV, distance ratio:")
print(f"  0 deg: {repelled[0]:.3e}, 45 deg: {repelled[1]:.3e}")
print("Unprojected band from a straight start, 7 segments: spring (eV/angstrom^2),")
print("  top image, sliding, cutting, error (eV), rate factor, line max (eV)")
for ks, E, sl, cu, er, fac, line in plain:
    print(f"  {ks:5.1f} {E:.5f} {sl:.5f} {cu:.5f} {er:+.5f} "
          f"{fac:.3e} {line:.5f}")
print(f"straight-line barrier = {E_straight:.5f} eV")
print(f"harmonic prefactor = {prefactor/1e12:.4f} THz")
print(f"harmonic hop rate = {rate:.4e} 1/s")
print(f"classical rate through x = s over harmonic rate = {anharmonic:.4f}")
print(f"tunnelling factor = {tunnel:.4f}")
print(f"total quantum factor = {quantum:.4f}, leading order = {leading:.4f}")
print(f"field = {field_MV_cm} MV/cm, charge = {charge:.0f} e, "
      f"permittivity = {permittivity:.0f}")
print(f"Lorentz local-field factor = {lorentz:.3f}")
print("Field: force (eV/angstrom), lowering, linear (eV), Boltzmann factor")
for name, force, low, lin, fac in field_rows:
    print(f"  {name}: {force:.4f} {low:.5f} {lin:.5f} {fac:.3e}")
print("ALL CHECKS PASSED")
```

It prints:

```
a, s, c = 1.3, 0.1, 0.8 angstrom
g = 0.8 eV/angstrom^4, K = 6.0 eV/angstrom^2
T = 400 K, kT = 0.03447 eV, mass = 15.999 u
exact saddle x, y = 0.10000, 0.79527 angstrom
exact forward barrier = 0.695147 eV = 0.025546 hartree
exact reverse barrier = 0.460800 eV
Hessian eigenvalues, start = 1.0295, 16.9713 eV/angstrom^2
Hessian eigenvalues, saddle = -1.3342, 6.0440 eV/angstrom^2
minimum-energy path length = 3.1985 angstrom
largest y gap, path to valley floor = 0.0600 angstrom
Climbing band: segments, spring (eV/angstrom^2), barrier (eV),
  steps, largest image-path gap (angstrom), tangent angle (deg)
   7  5.0 0.695146667    796 0.01253 0.88
  14  5.0 0.695146667    974 0.00783 0.17
  28  5.0 0.695146667   2501 0.00375 0.05
   7  1.0 0.695146667    937 0.01253 0.88
Projected band, no climber, 7 segments, spring 5.0 eV/angstrom^2:
  highest image = 0.684768 eV, error = -0.010379 eV
  mean spacing = 0.4534 angstrom, steps = 551
  half-spacing miss estimate = 0.03428 eV
Reflected flow at saddle, time 10 angstrom^2/eV:
  angle (deg), distance ratios of two starts,
  area growth rate, trace formula (eV/angstrom^2)
  40 1.473e-03 2.518e-03 -1.2740 -1.2812
  50 6.377e+02 8.817e+02 +1.2886 +1.2812
Reflected flow at minimum, time 2 angstrom^2/eV, distance ratio:
  0 deg: 6.496e+00, 45 deg: 8.402e+03
Unprojected band from a straight start, 7 segments: spring (eV/angstrom^2),
  top image, sliding, cutting, error (eV), rate factor, line max (eV)
    0.1 0.24571 -0.44945 0.00001 -0.44944 4.599e+05 2.12670
    1.0 0.62933 -0.08407 0.01825 -0.06582 6.749e+00 0.84442
    5.0 0.76759 -0.00473 0.07718 +0.07245 1.222e-01 0.78701
   20.0 1.00445 -0.00450 0.31381 +0.30931 1.267e-04 1.03991
  100.0 1.76654 -0.00556 1.07695 +1.07139 3.170e-14 1.83084
straight-line barrier = 2.60994 eV
harmonic prefactor = 6.6453 THz
harmonic hop rate = 1.1589e+04 1/s
classical rate through x = s over harmonic rate = 0.9937
tunnelling factor = 1.0123
total quantum factor = 1.1250, leading order = 1.1218
field = 1.0 MV/cm, charge = 2 e, permittivity = 20
Lorentz local-field factor = 7.333
Field: force (eV/angstrom), lowering, linear (eV), Boltzmann factor
  macroscopic: 0.0200 0.02778 0.02800 2.239e+00
  Lorentz: 0.1467 0.19353 0.20533 2.744e+02
ALL CHECKS PASSED
```
